# Why Substitution in V2O3 Is Not Equivalent to Hydrostatic Pressure

**Q:** I treat substitution in V2O3 as a pressure knob. Chromium moves the material towards its insulating side, as expansion does, and titanium towards its metallic side, as compression does. One per cent Cr counts roughly as −0.4 GPa. Why not replace the composition \(x\) by a pressure \(P(x)\) and forget the dopants?

**A:** Because \(P(x)\) is fixed by matching one quantity, here the position of a phase boundary. Equivalence would require the other properties to match as well, and symmetry already stands in the way.

Suppose hydrostatic pressure keeps the space group. Then for any two V sites \(i\) and \(j\) there is a symmetry operation \(g\) that carries \(i\) to \(j\) and commutes with the Hamiltonian. In a state \(\rho\) that has the full symmetry, \(g\rho g^{-1}=\rho\), so a local scalar such as the double occupancy \(D_i\) of the vanadium d orbital that points along the \(c\) axis obeys

\[
\langle D_j\rangle=\mathrm{Tr}(\rho\,gD_ig^{-1})=\mathrm{Tr}(g^{-1}\rho g\,D_i)=\langle D_i\rangle .
\]

Pressure changes the common value but creates no spread. A random set of dopants removes the operations \(g\), and then nothing keeps the sites equal. The argument does not cover a compressed crystal that breaks its symmetry spontaneously, or a pressure cell that applies shear.

**Q:** Surely the spread is a detail. Chromium and titanium change the size of the cell, and size is what pressure changes.

**A:** The sizes point the wrong way. The hexagonal cells, with 12 metal atoms each, have rough volumes of 0.29 nm³ for Cr2O3, 0.30 nm³ for V2O3 and 0.31 nm³ for Ti2O3. Linear interpolation gives a volume change per substituted atom of

\[
\frac{0.29-0.30}{12}\approx-0.0008\ \text{nm}^3\ \text{(Cr)},\qquad
\frac{0.31-0.30}{12}\approx+0.0008\ \text{nm}^3\ \text{(Ti)} .
\]

The differences are no larger than the possible rounding errors, so I use only their sign and order of magnitude, which more precise lattice parameters confirm. By size, Cr should compress the lattice and Ti should expand it, which is opposite to their places in the phase diagram. The ions also differ electronically: nominally Ti³⁺, V³⁺ and Cr³⁺ have one, two and three d electrons. Size alone cannot be the mechanism.

**Q:** Then let me drop the phase diagram and define \(P(x)\) by the measured cell volume. Does the vanadium between the dopants at least feel that pressure?

**A:** It feels part of it. Take an isotropic, linear elastic host with bulk modulus \(K\) and shear modulus \(G\), and count expansion as positive. An isotropic misfit dopant produces, outside its core, the direct displacement

\[
\mathbf u=A\,\frac{\mathbf r}{r^3},\qquad
\nabla\!\cdot\mathbf u=A\left(\frac{3}{r^3}-\frac{3r^2}{r^5}\right)=0 .
\]

So the direct field distorts the host without changing its local volume. The host's volume change comes from the free surface.

Let \(N_d\) dopants fill a sphere of radius \(R_0\) evenly, and smooth them into concentric shells. At the surface their direct fields add to \(N_dA/r^2\). The surface response adds a uniform strain \(B\), so \(u_r=N_dA/r^2+Br\) there. The radial stress is \(\sigma_{rr}=K\theta+2G(u_r'-\theta/3)\), where \(\theta\) is the dilatation. The first term of \(u_r\) has \(\theta=0\) and \(u_r'=-2N_dA/r^3\); the second has \(\theta=3B\) and \(u_r'=B\), so its shear part cancels. A free surface requires

\[
-\frac{4GN_dA}{R_0^3}+3KB=0
\quad\Rightarrow\quad
B=\frac{4G}{3K}\frac{N_dA}{R_0^3}.
\]

With the dopant density \(n=3N_d/(4\pi R_0^3)\), the mean linear strain of the host is

\[
e_h=B=\frac{4\pi nA}{3}\,\frac{4G}{3K}=\frac{16\pi G}{9K}\,nA .
\]

The whole sphere grows by \(4\pi R_0^2u_r(R_0)=4\pi N_dA+4\pi R_0^3B\). Per dopant this is

\[
\Delta V=4\pi A\left(1+\frac{4G}{3K}\right).
\]

The host dilatation is \(3e_h=4\pi nA\,(4G/3K)\), while the total volume strain is \(n\Delta V\). Their ratio is

\[
\frac{3e_h}{n\Delta V}=\frac{4G/3K}{1+4G/3K}=\frac{4G}{3K+4G}.
\]

The remainder of the volume change sits in the dopant cores. If \(G\ll K\), the host takes up almost none of it.

**Q:** Put numbers to that for one per cent chromium.

**A:** I use rough V2O3-like values: lattice parameters 0.50 and 1.4 nm, \(K=180\) GPa and \(G=80\) GPa. The V density is then 39.59 nm⁻³, and \(x=0.01\) gives \(n=0.396\) nm⁻³. For a Cr-sized misfit I choose the round value \(\Delta V=-0.001\) nm³. This describes the size effect alone, not the electronic response. The measured volume of a real doped crystal contains both, so it need not even change with the same sign.

The total volume strain is \(n\Delta V=-3.96\times10^{-4}\). A reader of the model crystal's cell volume would infer a pressure

\[
P_V=-Kn\Delta V=180\times3.96\times10^{-4}\ \text{GPa}=0.071\ \text{GPa}.
\]

The host's share is \(320/(540+320)=0.372\), so its volume corresponds to \(0.372\times0.0713=0.027\) GPa. Its mean linear strain is \(e_h=-49\times10^{-6}\).

**Q:** Fine, I rescale the pressure by 0.37. The host is still uniformly compressed, just less.

**A:** Its mean is rescaled, but the direct fields remain. Along the \(c\) axis, with \(\mu=\cos\vartheta\) measured from that axis, one dopant gives

\[
\varepsilon=\frac{\partial}{\partial z}\frac{Az}{r^3}
=A\left(\frac1{r^3}-\frac{3z^2}{r^5}\right)=\frac{A f(\mu)}{r^3},\qquad f=1-3\mu^2 .
\]

The angular mean of \(f\) is zero, so these strains do not alter \(e_h\); they spread the sites around it. Let \(s\) be the sum over independently placed dopants. Averaging \(e^{its}\) over their positions in a large volume \(V\) gives

\[
\left[1-\frac1V\int(1-e^{it\varepsilon})\,d^3r\right]^{nV}
\to\exp\left[-n\int(1-e^{it\varepsilon})\,d^3r\right].
\]

Set \(w=r^3\), so that \(d^3r=d\Omega\,dw/3\), and \(c=tAf\). With \(y=|c|/w\), the real part needs

\[
\int_0^\infty\left(1-\cos\frac cw\right)dw
=|c|\int_0^\infty\frac{1-\cos y}{y^2}\,dy=\frac{\pi|c|}{2}.
\]

The real part of the exponent is therefore \(-\Gamma|t|\), which is the signature of a Cauchy distribution of half-width

\[
\Gamma=\frac{\pi n|A|}{6}\int|f|\,d\Omega .
\]

Since \(f\) integrates to zero and changes sign at \(\mu=1/\sqrt3\),

\[
\int_{-1}^{1}|f|\,d\mu=4\int_0^{1/\sqrt3}(1-3\mu^2)\,d\mu=\frac{8}{3\sqrt3},
\]

and the azimuth contributes \(2\pi\). Hence

\[
\Gamma=\frac{\pi n|A|}{6}\cdot\frac{16\pi}{3\sqrt3}=\frac{8\pi^2n|A|}{9\sqrt3}.
\]

**Q:** For one per cent that must be tiny. If I dilute further, should I not recover clean pressure?

**A:** Compare the width with the mean:

\[
\frac{\Gamma}{|e_h|}=\frac{8\pi^2/(9\sqrt3)}{16\pi G/(9K)}
=\frac{\pi}{2\sqrt3}\,\frac KG .
\]

Both \(n\) and \(A\) have cancelled. Within this dilute, linear model, fewer or better-fitting dopants shrink the pressure-like part and the disorder together. Here the ratio is \(0.907\times2.25=2.04\): a half-width of \(100\times10^{-6}\) against a mean of \(49\times10^{-6}\). Even a host with Poisson ratio zero, where \(K/G=2/3\), has a ratio of 0.60.

**Q:** Are there then sites that are stretched although the crystal shrinks?

**A:** Yes, along a given axis. To count them I need the centre of the Cauchy law, which is not at zero even though the angular mean of \(f\) is. The imaginary part of the exponent is \(\tfrac n3\int d\Omega\int_0^W\sin(c/w)\,dw\), with a large cutoff \(W\). The same substitution gives

\[
\int_0^W\sin\frac cw\,dw=c\int_{|c|/W}^\infty\frac{\sin y}{y^2}\,dy
\to c\left[C-\ln\frac{|c|}{W}\right],
\]

where \(C\) is a pure number. Every term in the bracket that does not depend on angle drops out, because \(c\propto f\) averages to zero. Only \(-\ln|f|\) survives, and the exponent contains \(it\delta\) with

\[
\delta=-\frac{nA}{3}\,2\pi I,\qquad I=\int_{-1}^1f\ln|f|\,d\mu .
\]

Integrate by parts with \(\mu-\mu^3\), the antiderivative of \(f\) that vanishes at \(\mu=\pm1\), and take principal values at the zeros of \(f\):

\[
I=6\int_{-1}^1\frac{\mu^2-\mu^4}{1-3\mu^2}\,d\mu
=6\int_{-1}^1\left[\frac{\mu^2}{3}-\frac29+\frac{2/9}{1-3\mu^2}\right]d\mu .
\]

The last fraction uses \(\int_{-1}^1d\mu/(1-3\mu^2)=L/\sqrt3\), with \(L=\ln(2+\sqrt3)\). Thus

\[
I=6\left[\frac29-\frac49+\frac{2L}{9\sqrt3}\right]
=-\frac43\left(1-\frac{L}{\sqrt3}\right),
\]

\[
\delta=\frac{8\pi}{9}\,nA\left(1-\frac{L}{\sqrt3}\right).
\]

In the example \(\delta=-13\times10^{-6}\), with the same sign as \(e_h\). The total axial strain \(e_h+s\) is centred at \(e_h+\delta\), so the fraction of sites with a sign opposite to \(e_h\) is

\[
\frac12-\frac1\pi\arctan\frac{|e_h+\delta|}{\Gamma}
=\frac12-\frac1\pi\arctan\frac{62.3}{100.2}=0.32 .
\]

About a third of the host sites are stretched along \(c\) while the mean host strain is compressive. No hydrostatic pressure on an equivalent-site crystal does that.

**Q:** Your continuum lets a dopant come arbitrarily close to a site. A crystal does not.

**A:** True, and this removes the far tails of the Cauchy law. To size the effect, I placed dopants at random on the V positions of the corundum structure within 5 nm of a site and summed the same strain formula over 40,000 arrangements. Half the interquartile range, which equals \(\Gamma\) for a Cauchy law, fell from 100 to about \(95\times10^{-6}\) (94 to 97, depending on the sampling and the lattice parameters), and the fraction of oppositely strained sites became 33%. The bulk of the distribution survives. Because the V sites do not surround a dopant isotropically, the direct fields now also change the mean axial strain: with the rough parameters above and a vanadium coordinate \(z=0.346\) they reduce its size by about 8%. This figure is a nearly cancelling lattice sum and is sensitive to the structure: changing \(z\) by \(\pm0.002\) moves it between 3% and 14%, and lattice parameters of 0.495 and 1.400 nm with \(z=0.3463\) give about 5%. At the nearest V neighbour, 0.269 nm away, the formula gives an axial strain of size \(2|A|/r^3\approx0.5\%\). That is small enough for linear elasticity to be plausible, but a continuum formula at one bond length is an estimate of size.

**Q:** So this strain explains the metallic and insulating patches in doped samples?

**A:** Not large ones by itself. Average the axial strain, less one third of the dilatation, over a ball of radius \(R\). Outside its source \(\varepsilon\) is a second derivative of \(1/r\), hence harmonic, so an outer dopant contributes its value at the ball's centre. For a dopant at \(\mathbf r_0\) inside, the average displacement is the field of a uniform ball with reversed sign, \(-A\mathbf r_0/R^3\). Moving the ball is the same as moving the dopant backwards, so the average strain is minus the derivative with respect to \(\mathbf r_0\), namely \(A/R^3\) along every axis. That is isotropic and drops out of the axial deviator.

Only outer dopants remain. With the angular mean \(\langle f^2\rangle=1-2+\tfrac95=\tfrac45\), the variance is

\[
nA^2\cdot\frac45\cdot4\pi\int_R^\infty\frac{dr}{r^4}
=\frac{16\pi nA^2}{15R^3}=\frac{64\pi^2n^2A^2}{45N},
\]

where \(N=4\pi nR^3/3\) is the expected number of dopants in the ball. Dividing the root by \(|e_h|\) gives

\[
\frac{\text{std}}{|e_h|}
=\frac{8\pi}{3\sqrt5\,\sqrt N}\cdot\frac{9K}{16\pi G}
=\frac{3}{2\sqrt5}\,\frac KG\,\frac1{\sqrt N}.
\]

The isotropic part that was subtracted varies too, because the number of dopants inside the ball varies by about \(\sqrt N\). Each contributes \(A/R^3\), so this spread is \(\sqrt N|A|/R^3=4\pi n|A|/(3\sqrt N)\), or \(3K/(4G\sqrt N)\) times \(|e_h|\). It fades at the same rate, and it lies wholly in the dopant cores: averaged over the host alone, with a small spherical core removed, an inner dopant contributes nothing.

For a deviator spread of 10% of the mean, the example needs \(N=228\) and \(R=5.2\) nm. Independent point dopants thus make a strongly uneven crystal at the atomic scale and a nearly even one over tens of nanometres. Much larger patches need something more: a first-order transition that amplifies small differences, long-range elastic forces between the phases, or uneven composition. A first-order transition can also produce coexistence in a pure crystal under pressure, so coexistence alone does not prove that dopants are responsible.

**Q:** All this is strain. Perhaps the correlated electrons respond only to an average, and one effective bandwidth would do.

**A:** A small case can contradict that. Take a Hubbard ring of six sites and six electrons, with hopping \(t=0.50\) eV and on-site repulsion \(U=3.0\) eV. It is a one-band caricature, but it can be solved by diagonalizing the full many-electron Hamiltonian. Let pressure change all hoppings together, with \(U\) held fixed. Let a dopant weaken the two bonds at one site to \(0.8t\). I then tune the uniform ring until its mean double occupancy per site equals that of the altered ring, and compare the charge gap

\[
\Delta_c=E(7)+E(5)-2E(6),
\]

where \(E(M)\) is the lowest energy with \(M\) electrons.

The original ring has a double occupancy of 0.0637 and a gap of 1.900 eV. The altered ring has a mean of 0.0569, which the uniform ring reproduces at \(t=0.467\) eV. The gaps nevertheless disagree: 1.869 eV in the altered ring and 1.918 eV in the matched one. Relative to the original ring, they have even moved in opposite directions. The site values differ too: 0.045 on the altered site and 0.055 to 0.063 on the others, against a single value in the uniform ring.

**Q:** That is distortion alone. Does the dopant's different chemistry make it worse?

**A:** For the gap, yes. Raise the altered site's level by 0.5 eV as well, still with six electrons in the neutral ring. Matching the mean double occupancy of 0.0582 now requires \(t=0.473\) eV, and the gaps are 1.790 eV in the altered ring and 1.914 eV in the matched one. The mismatch grows in size from 0.05 to 0.12 eV. The spread among the five host sites, however, shrinks to 0.062–0.064, while the altered site drops to 0.033. The sign of the shift matters here: lowering the level by 0.5 eV instead gives the same two gaps, but the host sites then spread over 0.050–0.062 and the altered site rises to 0.065. So one measure of unevenness need not follow another. The sizes also depend on the ring. With one altered site in a periodic ring of eight, the mismatch is 0.014 eV for weakened bonds alone, where both gaps now lie above that of the original ring, and 0.11 eV with the raised level. An antiperiodic ring of eight gives 0.033 and 0.10 eV, with the weakened-bond gaps again moving in opposite directions, and a periodic ring of ten gives 0.024 and 0.09 eV. These energies are therefore not estimates for one per cent Cr; they show that matching one electronic average need not match the spectrum.

**Q:** How far is your elastic example from real V2O3?

**A:** The moduli and lattice parameters are rough but of the right order. The misfit is a size estimate, and it yields +0.07 GPa where the phase diagram suggests roughly −0.4 GPa. To obtain the latter from volume alone, each dopant would need

\[
\Delta V=\frac{0.4}{180\times0.396}\ \text{nm}^3=+0.0056\ \text{nm}^3,
\]

several times larger than the size estimate and of opposite sign. Size misfit alone therefore cannot account for the shift, and the effects that the elastic model omits, the electronic response among them, cannot be assumed to be small.

The assumption of an isotropic dopant is also weak, since a metal site in corundum has a preferred axis. Represent the dopant by force pairs with strengths \(p,p,1.2p\), the last along \(c\). The mean strength \(3.2p/3\) gives a linear strain proportional to \(3.2p/(9K)\). The excess along \(c\), \(1.2p-3.2p/3=0.4p/3\), gives an extra axial strain proportional to \(0.4p/(6G)\). Their ratio is

\[
\frac{0.4/(6G)}{3.2/(9K)}=0.1875\,\frac KG=0.42 .
\]

A 20% anisotropy of the dopant thus adds an axial distortion equal to 42% of the mean linear strain of the whole crystal, dopant cores included. In the host alone the ratio is larger: for spherical cores the host keeps about 53% of the axial distortion but only 37% of the volume strain, which gives about 60% of \(e_h\). In an isotropic host, pressure would add none. Real V2O3 is itself elastically anisotropic, so pressure also changes \(c/a\), but nothing makes the two changes equal. Dopant clustering, the changed electron count and the several d orbitals of vanadium lie outside these estimates.

**Q:** May I still write "chemical pressure" on my axis?

**A:** As a label for the one quantity you matched, yes; say which one. Before carrying a second property across, compare a doped and a compressed sample at the same value of the first, at the same temperature, and measure the second in both. Local structure, the spread of site environments and the charge gap are places where the present models give reason to expect a difference.
